# Comment on pseudopotentials and the plane-wave convergence of correlation energies: verification in Python

```python
# Result under test: with a smooth pseudopotential the plane-wave error of a
# two-electron singlet is still  E(M) - E = 4*Omega*n2/(9*pi^2*M) + ...
#   M     number of plane waves |k| < Q, with Q^3 = 6*pi^2*M/Omega
#   Omega cell volume;  n2 = integral of |psi(R,R)|^2 (contact density)
# A bare nucleus of charge 1 gives 8*Omega*|phi(0)|^2/(9*pi^2*M) for one electron.
# Hartree atomic units; the G=0 Coulomb term is dropped everywhere.
import itertools
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants

pi = np.pi
HARTREE_EV = physical_constants["Hartree energy in eV"][0]

# ---------- Part A: full diagonalization in fully symmetric stars of waves ----
side, radius, smear = 4.0, 18, 1.0
volume, unit = side**3, 2*pi/side
axis = np.arange(-radius, radius + 1)
points = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)
points = points[(points**2).sum(1) <= radius**2]
norms = (points**2).sum(1)
stars, label, size = np.unique(np.sort(np.abs(points), axis=1), axis=0,
                               return_inverse=True, return_counts=True)
order = np.argsort((stars**2).sum(1), kind="stable")
rank = np.empty(len(order), dtype=int)
rank[order] = np.arange(len(order))
label, stars, size = rank[label.ravel()], stars[order], size[order]
star_norm = (stars**2).sum(1)
steps = np.arange(4*radius**2 + 1)
bare_table = np.zeros(len(steps))
bare_table[1:] = 4*pi/(volume*unit**2*steps[1:])
smooth_table = bare_table*np.exp(-smear**2*unit**2*steps/4)
bare = np.empty((len(stars), len(stars)))
smooth = np.empty_like(bare)
for i, star in enumerate(stars):
    distance = norms + star_norm[i] - 2*(points @ star)
    scale = np.sqrt(size[i]/size)
    bare[i] = scale*np.bincount(label, bare_table[distance], len(stars))
    smooth[i] = scale*np.bincount(label, smooth_table[distance], len(stars))
assert np.allclose(bare, bare.T, atol=1e-11)
q_squared = unit**2*star_norm


def ground(kinetic, potential, cutoff):
    n = int(np.searchsorted(star_norm, cutoff, side="right"))
    h = potential[:n, :n] + np.diag(kinetic[:n])
    energy, vector = eigh(h, subset_by_index=[0, 0])
    vector = vector[:, 0]
    amplitude = np.sqrt(size[:n]) @ vector      # sqrt(Omega) * f(0)
    if amplitude < 0:
        vector = -vector
    return energy[0], vector, amplitude**2, int(size[:n].sum())


cutoffs = list(range(36, radius**2 + 1, 12))


def scan(kinetic, potential):
    data = [ground(kinetic, potential, c) for c in cutoffs]
    energy = np.array([d[0] for d in data])
    contact = np.array([d[2] for d in data])
    count = np.array([d[3] for d in data], dtype=float)
    x = count**(-1/3)
    design = np.stack([np.ones_like(x), x**3, x**4, x**5], axis=1)
    fit = np.linalg.lstsq(design*count[:, None], energy*count, rcond=None)[0]
    return energy, count, fit[0], fit[1], np.polyfit(x, contact, 2)[-1]


pair_e, counts, pair_limit, pair_slope, pair_contact = scan(q_squared, bare)
nuc_e, _, nuc_limit, nuc_slope, nuc_contact = scan(q_squared/2, -bare)
pair_slope_theory = 4*pair_contact/(9*pi**2)
nuc_slope_theory = 8*nuc_contact/(9*pi**2)
# the fits keep three inverse powers: a few percent uncertainty in the slope
assert abs(pair_slope/pair_slope_theory - 1) < 0.05
assert abs(nuc_slope/nuc_slope_theory - 1) < 0.06

# exact identity for truncation, with the largest basis as the complete space
e_big, v_big, _, _ = ground(q_squared, bare, radius**2)
e_small, v_small, _, _ = ground(q_squared, bare, 36)
n_small = len(v_small)
identity = -(v_small @ bare[:n_small, n_small:] @ v_big[n_small:])
identity /= v_small @ v_big[:n_small]
assert abs(identity - (e_small - e_big)) < 1e-10

# Fourier tail of the cusp, well inside the cutoff
q = np.sqrt(q_squared)
window = (q > 7) & (q < 9)
tail = -(v_big/np.sqrt(size))*volume*q**4/(4*pi*np.sqrt(pair_contact))
tail_ratio = tail[window].mean()
assert abs(tail_ratio - 1) < 0.03

# controls: remove either singularity and the slow error disappears
control_pair = ground(q_squared, smooth, 36)[0] - ground(q_squared, smooth, 324)[0]
control_nuc = ground(q_squared/2, -smooth, 36)[0] - ground(q_squared/2, -smooth, 324)[0]
assert abs(control_pair) < 1e-8 and abs(control_nuc) < 1e-7

print(f"A: cell side {side:.1f} bohr, smoothing length {smear:.1f} bohr")
print(f"A: largest basis {int(counts[-1])} plane waves, Q = {unit*radius:.3f} 1/bohr")
print(f"A: pair energy, fitted M->infinity limit {pair_limit:.7f} hartree")
print(f"A: contact density times volume, Omega*n2 = {pair_contact:.4f}")
print(f"A: cusp tail / predicted tail, q from 7 to 9 1/bohr: {tail_ratio:.4f}")
print(f"A: 1/M slope fitted {pair_slope:.5f}, predicted {pair_slope_theory:.5f} hartree")
for i in (0, len(cutoffs)//3, 2*len(cutoffs)//3, len(cutoffs) - 1):
    print(f"A: M {int(counts[i]):6d}  E {pair_e[i]:.7f}  error {pair_e[i]-pair_limit:.3e}"
          f"  leading term {pair_slope_theory/counts[i]:.3e} hartree")
print(f"A: identity {identity:.8e}, direct difference {e_small-e_big:.8e} hartree")
print(f"A: bare nucleus, Omega*|phi(0)|^2 = {nuc_contact:.4f}")
print(f"A: bare nucleus slope fitted {nuc_slope:.5f}, predicted {nuc_slope_theory:.5f} hartree")
print(f"A: basis errors at M = {int(counts[0])} (hartree):")
print(f"A:   bare nucleus, one electron      {nuc_e[0]-nuc_limit:.3e}")
print(f"A:   smoothed nucleus, one electron  {control_nuc:.1e}")
print(f"A:   true repulsion, two electrons   {pair_e[0]-pair_limit:.3e}")
print(f"A:   smoothed repulsion, two electr. {control_pair:.1e}")

# ---------- Part B: Hartree-Fock and MP2 with a model pseudopotential --------
cell, charge, core, strength, width = 6.0, 2.0, 1.0, -0.5, 1.0
omega, step = cell**3, 2*pi/cell
N = 44                                   # Fourier grid, free of aliasing
index = np.rint(np.fft.fftfreq(N, 1/N)).astype(int)
gx, gy, gz = np.meshgrid(index, index, index, indexing="ij")
g2 = step**2*(gx**2 + gy**2 + gz**2)
coulomb = np.zeros_like(g2)
coulomb[g2 > 0] = 4*pi/(omega*g2[g2 > 0])
ionic = -charge*coulomb*np.exp(-core**2*g2/4)
ALL_SIGNS = list(itertools.product((1, -1), repeat=3))


def half_set(limit, parity):
    a = np.arange(limit + 1)
    p = np.stack(np.meshgrid(a, a, a, indexing="ij"), -1).reshape(-1, 3)
    keep = (p**2).sum(1) <= limit**2
    for ax in range(3):
        if parity[ax]:
            keep &= p[:, ax] > 0
    return p[keep]


def block(table, rows, cols, parity):
    """Matrix of a reflection-even function between cosine/sine products."""
    flat = np.ascontiguousarray(table).ravel()
    place = [{s: (((rows[:, None, ax] - s*cols[None, :, ax]) % N)
                  * N**(2 - ax)).astype(np.int32) for s in (1, -1)}
             for ax in range(3)]
    total = np.zeros((len(rows), len(cols)))
    for signs in ALL_SIGNS:
        weight = np.prod([s for s, odd in zip(signs, parity) if odd])
        where = place[0][signs[0]] + place[1][signs[1]] + place[2][signs[2]]
        total += weight*flat[where]
    zr, zc = (rows == 0).sum(1), (cols == 0).sum(1)
    return total/np.sqrt(2.0**(zr[:, None] + zc[None, :]))


def density_transform(c):
    return np.real(np.fft.fftn(np.fft.ifftn(c)**2))*N**3


def solve(limit, orbital):
    even = (0, 0, 0)
    basis = half_set(limit, even)
    k2 = step**2*(basis**2).sum(1)
    zeros = (basis == 0).sum(1)
    projector = (np.sqrt(8/2.0**zeros)*(4*pi*width**2)**0.75/np.sqrt(omega)
                 * np.exp(-width**2*k2/2))
    nonlocal_part = strength*np.outer(projector, projector)
    fixed = np.diag(k2/2) + block(ionic, basis, basis, even) + nonlocal_part
    rho = density_transform(orbital)
    converged = False
    for _ in range(80):
        h = fixed + block(coulomb*rho, basis, basis, even)
        eps, vec = eigh(h, subset_by_index=[0, 0])
        eps, vec = eps[0], vec[:, 0]
        orbital = np.zeros((N, N, N))
        for s in ALL_SIGNS:
            p = basis*np.array(s)
            orbital[p[:, 0], p[:, 1], p[:, 2]] = vec*np.sqrt(2.0**zeros/8)
        new = density_transform(orbital)
        change = np.abs(new - rho).max()
        rho = 0.3*rho + 0.7*new
        if change < 1e-9:
            converged = True
            break
    assert converged
    hf = 2*eps - (coulomb*new**2).sum()
    mp2 = 0.0
    for parity, copies in (((0, 0, 0), 1), ((1, 0, 0), 3),
                           ((1, 1, 0), 3), ((1, 1, 1), 1)):
        b = half_set(limit, parity)
        d = half_set(2*limit, parity)
        overlap = block(orbital, b, d, parity)
        exchange = (overlap*coulomb[d[:, 0], d[:, 1], d[:, 2]]) @ overlap.T
        fock = (np.diag(step**2*(b**2).sum(1)/2) - exchange
                + block(ionic + 2*coulomb*new, b, b, parity))
        if parity == even:
            fock = fock + nonlocal_part
        levels, states = eigh(fock)
        if parity == even:               # the occupied orbital must reappear
            assert abs(levels[0] - eps) < 1e-7
            levels, states = levels[1:], states[:, 1:]
        assert levels[0] > eps
        integrals = states.T @ exchange @ states
        gaps = levels[:, None] + levels[None, :] - 2*eps
        mp2 -= copies*(integrals**2/gaps).sum()
    number = int((gx**2 + gy**2 + gz**2 <= limit**2).sum())
    n2 = (new**2).sum()/omega
    mean_k = (np.sqrt(g2)*new**2).sum()/(new**2).sum()
    return number, hf, mp2, n2, mean_k, eps, orbital


phi = np.zeros((N, N, N))
phi[0, 0, 0] = 1.0
results = {}
for limit in (5, 6, 7, 8, 10):
    out = solve(limit, phi)
    phi = out[-1]
    results[limit] = out
n2, mean_k, eps = results[10][3:6]


def leading(number):
    return 4*omega*n2/(9*pi**2*number)


def two_terms(number):
    q_cut = (6*pi**2*number/omega)**(1/3)
    return leading(number)*(1 + 3*mean_k/(4*q_cut))


m_low, m_high = results[7][0], results[10][0]
hf_change = results[7][1] - results[10][1]
mp2_change = results[7][2] - results[10][2]
one_term_change = leading(m_low) - leading(m_high)
two_term_change = two_terms(m_low) - two_terms(m_high)
mp2_limit = results[10][2] - two_terms(m_high)

print(f"B: cell side {cell:.1f} bohr, ion charge {charge:.1f}, core length {core:.1f} bohr")
print(f"B: projector strength {strength:.1f} hartree, width {width:.1f} bohr")
print(f"B: occupied level {eps:.5f} hartree, n2 = {n2:.5f} 1/bohr^3")
print(f"B: mean pair momentum {mean_k:.4f} 1/bohr")
for limit, out in results.items():
    print(f"B: Q {step*limit:6.3f} 1/bohr  M {out[0]:5d}  HF {out[1]:.8f}"
          f"  MP2 {out[2]:.7f} hartree")
print(f"B: from M = {m_low} to {m_high}, energy lowering in hartree:")
print(f"B:   Hartree-Fock             {hf_change:.2e}")
print(f"B:   MP2 correlation          {mp2_change:.4e}")
print(f"B:   predicted, leading term  {one_term_change:.4e}")
print(f"B:   predicted, two terms     {two_term_change:.4e}")
print(f"B:   MP2 / two-term ratio     {mp2_change/two_term_change:.4f}")
print(f"B: extrapolated MP2 correlation {mp2_limit:.6f} hartree = {mp2_limit*HARTREE_EV:.4f} eV")
print(f"B: predicted MP2 error left at M = {m_high}: {two_terms(m_high):.3e} hartree"
      f" = {1000*HARTREE_EV*two_terms(m_high):.3f} meV")

# neglected terms are of relative order 1/Q^2, several percent at these cutoffs
assert abs(mp2_change/two_term_change - 1) < 0.10
assert abs(hf_change) < 1e-2*mp2_change
print("verified")
```

Printed output:

```
A: cell side 4.0 bohr, smoothing length 1.0 bohr
A: largest basis 24405 plane waves, Q = 28.274 1/bohr
A: pair energy, fitted M->infinity limit -0.0178264 hartree
A: contact density times volume, Omega*n2 = 0.3649
A: cusp tail / predicted tail, q from 7 to 9 1/bohr: 1.0127
A: 1/M slope fitted 0.01653, predicted 0.01643 hartree
A: M    925  E -0.0178077  error 1.874e-05  leading term 1.777e-05 hartree
A: M   6403  E -0.0178238  error 2.639e-06  leading term 2.567e-06 hartree
A: M  14411  E -0.0178252  error 1.165e-06  leading term 1.140e-06 hartree
A: M  24405  E -0.0178257  error 6.863e-07  leading term 6.734e-07 hartree
A: identity 1.80515425e-05, direct difference 1.80515426e-05 hartree
A: bare nucleus, Omega*|phi(0)|^2 = 11.3807
A: bare nucleus slope fitted 1.03069, predicted 1.02499 hartree
A: basis errors at M = 925 (hartree):
A:   bare nucleus, one electron      9.589e-04
A:   smoothed nucleus, one electron  -1.4e-14
A:   true repulsion, two electrons   1.874e-05
A:   smoothed repulsion, two electr. -3.1e-14
B: cell side 6.0 bohr, ion charge 2.0, core length 1.0 bohr
B: projector strength -0.5 hartree, width 1.0 bohr
B: occupied level -0.40072 hartree, n2 = 0.02417 1/bohr^3
B: mean pair momentum 1.1715 1/bohr
B: Q  5.236 1/bohr  M   515  HF -0.95012690  MP2 -0.0253745 hartree
B: Q  6.283 1/bohr  M   925  HF -0.95012726  MP2 -0.0256447 hartree
B: Q  7.330 1/bohr  M  1419  HF -0.95012727  MP2 -0.0257550 hartree
B: Q  8.378 1/bohr  M  2109  HF -0.95012727  MP2 -0.0258201 hartree
B: Q 10.472 1/bohr  M  4169  HF -0.95012727  MP2 -0.0258839 hartree
B: from M = 1419 to 4169, energy lowering in hartree:
B:   Hartree-Fock             4.14e-11
B:   MP2 correlation          1.2892e-04
B:   predicted, leading term  1.0929e-04
B:   predicted, two terms     1.2449e-04
B:   MP2 / two-term ratio     1.0356
B: extrapolated MP2 correlation -0.025945 hartree = -0.7060 eV
B: predicted MP2 error left at M = 4169: 6.113e-05 hartree = 1.663 meV
verified
```
